# Moment-conserving pseudisation of the augmentation functions

## 1. Premises and conventions

- Partial waves: all-electron $\phi_i=R_i(r)Y_{l_im_i}$ and smooth $\tilde\phi_i=\tilde R_i(r)Y_{l_im_i}$, with real spherical harmonics and real radial functions. They coincide for $r\ge r_c$. Near the origin both radial functions behave as $r^{l_i}$.
- Augmentation functions: $Q_{ij}(\mathbf r)=\phi_i\phi_j-\tilde\phi_i\tilde\phi_j$, zero for $r\ge r_c$.
- Number density and overlap operator, with projectors $\beta_i$:

$$\rho(\mathbf r)=\sum_n f_n|\tilde\psi_n|^2+\sum_{ij}\rho_{ij}Q_{ij}(\mathbf r),\qquad \rho_{ij}=\sum_n f_n\langle\tilde\psi_n|\beta_i\rangle\langle\beta_j|\tilde\psi_n\rangle,$$

$$S=1+\sum_{ij}q_{ij}|\beta_i\rangle\langle\beta_j|,\qquad q_{ij}=\int Q_{ij}\,d^3r .$$

- $\kappa=e^2/4\pi\varepsilon_0$. Potentials are potential energies of an electron, so a number density $\sigma$ of electrons gives $\nabla^2V=-4\pi\kappa\sigma$.
- "Unchanged" means: at fixed smooth orbitals $\tilde\psi_n$, fixed projectors and hence fixed $\rho_{ij}$.

**Angular decomposition.** The product of two spherical harmonics is a finite sum,

$$Y_{l_im_i}Y_{l_jm_j}=\sum_{LM}c^{LM}_{ij}Y_{LM},\qquad c^{LM}_{ij}=\int Y_{l_im_i}Y_{l_jm_j}Y_{LM}\,d\Omega,\qquad L\le l_i+l_j .$$

Hence

$$Q_{ij}(\mathbf r)=\sum_{LM}c^{LM}_{ij}\,Q^L(r)\,Y_{LM}(\hat{\mathbf r}),\qquad Q^L(r)=R_iR_j-\tilde R_i\tilde R_j .$$

The indices $ij$ on $Q^L$ are suppressed. Before pseudisation $Q^L$ is the same function for every $L$.

**Replacement.** Choose $r_{in}<r_c$. For each $L$ put $\tilde Q^L=Q^L$ for $r\ge r_{in}$, and inside $r_{in}$ take $r^L$ times a polynomial in $r^2$ subject to

$$\int_0^{r_{in}}r^{L+2}\tilde Q^L\,dr=\int_0^{r_{in}}r^{L+2}Q^L\,dr. \tag{1}$$

Write $\Delta_L=\tilde Q^L-Q^L$ and $m(r)=\int_0^r s^{L+2}\Delta_L(s)\,ds$. Then $\Delta_L=0$ for $r\ge r_{in}$, and (1) says $m(r)=0$ for $r\ge r_{in}$.

## 2. The polynomial exists and is unique

**Why $r^L$ times even powers.** $r^LY_{LM}$ is a homogeneous polynomial in $x,y,z$, and so is each power of $r^2$. Inside $r_{in}$ the new function $\tilde Q^LY_{LM}$ is therefore a polynomial in Cartesian coordinates and has no singularity at the nucleus.

**Joining conditions.** Demand continuity of the value and of the first two radial derivatives at $r_{in}$. Let $s=r/r_{in}$, $x=s^2$, and

$$\tilde Q^L=s^LP(x),\qquad g(x)=s^{-L}Q^L(r_{in}s).$$

Near $s=1$ the factor $s^L$ and the map $s\to x$ are smooth and invertible, so the conditions are $P=g$, $P'=g'$, $P''=g''$ at $x=1$.

Let $q_n=r_{in}^n\,d^nQ^L/dr^n$ at $r_{in}$. At $s=1$,

$$\frac{dg}{ds}=q_1-Lq_0,\qquad \frac{d^2g}{ds^2}=q_2-2Lq_1+L(L+1)q_0 .$$

With $d/dx=(1/2s)\,d/ds$, the second $x$-derivative at $s=1$ is $\tfrac14(d^2g/ds^2-dg/ds)$. Thus

$$g_0=q_0,\quad g_1=\tfrac12(q_1-Lq_0),\quad g_2=\tfrac14\left[q_2-(2L+1)q_1+L(L+2)q_0\right]. \tag{2}$$

A cubic $P$ that meets the three conditions differs from the quadratic Taylor polynomial of $g$ by a cubic with a triple zero at $x=1$:

$$P(x)=g_0-g_1(1-x)+\tfrac12g_2(1-x)^2+C(1-x)^3. \tag{3}$$

**Moment condition.** Define $B_k=\int_0^1s^{2L+2}(1-s^2)^k\,ds$. Integration by parts gives

$$B_k=\frac{2k}{2L+3}\,(B_{k-1}-B_k)\;\Rightarrow\; B_k=\frac{2k}{2L+3+2k}\,B_{k-1},\qquad B_0=\frac1{2L+3}.$$

With $\mu=r_{in}^{-L-3}\int_0^{r_{in}}r^{L+2}Q^L\,dr$, condition (1) reads $\mu=g_0B_0-g_1B_1+\tfrac12g_2B_2+CB_3$, so

$$C=\frac{\mu-g_0B_0+g_1B_1-\tfrac12g_2B_2}{B_3}. \tag{4}$$

Since $B_3>0$, there is one and only one such cubic.

## 3. Charges and overlap

The angular integral of $Y_{LM}$ vanishes for $L>0$. For $L=0$, $c^{00}_{ij}=\delta_{l_il_j}\delta_{m_im_j}/\sqrt{4\pi}$ and $\int Y_{00}\,d\Omega=\sqrt{4\pi}$. Therefore

$$q_{ij}=\delta_{l_il_j}\delta_{m_im_j}\int_0^{r_c}r^2Q^0\,dr .$$

This is the $L=0$ moment, which (1) conserves. Hence $q_{ij}$ is unchanged, and with fixed projectors so is $S$. The functions with $L>0$ do not enter $S$ at all.

## 4. Hartree potential outside $r_{in}$

Insert the multipole expansion

$$\frac1{|\mathbf r-\mathbf r'|}=\sum_{LM}\frac{4\pi}{2L+1}\frac{r_<^L}{r_>^{L+1}}Y_{LM}(\hat{\mathbf r})Y_{LM}(\hat{\mathbf r}').$$

The density change $\Delta_LY_{LM}$ produces the potential $\delta v_L(r)Y_{LM}$ with

$$\delta v_L(r)=\frac{4\pi\kappa}{2L+1}\left[\frac{m(r)}{r^{L+1}}+r^L\int_r^{r_{in}}s^{1-L}\Delta_L(s)\,ds\right],\qquad r\le r_{in}. \tag{5}$$

For $r\ge r_{in}$ the second term is absent and

$$\delta v_L(r)=\frac{4\pi\kappa}{2L+1}\,\frac{m(r_{in})}{r^{L+1}}=0 .$$

The Hartree potential outside $r_{in}$ is unchanged. Conversely, it is unchanged only if $m(r_{in})=0$, so (1) is necessary as well as sufficient.

The slope also vanishes at the boundary. Differentiating (5), the terms that contain $\Delta_L(r)$ cancel:

$$\delta v_L'(r)=\frac{4\pi\kappa}{2L+1}\left[-\frac{(L+1)\,m(r)}{r^{L+2}}+L\,r^{L-1}\int_r^{r_{in}}s^{1-L}\Delta_L\,ds\right],\qquad \delta v_L'(r_{in})=0.$$

## 5. Integrals $\int VQ$

**Harmonic potentials.** Let $\nabla^2V=0$ for $r<r_{in}$, with $V$ regular there. Each component $V_{LM}(r)$ obeys

$$\frac1{r^2}\frac{d}{dr}\left(r^2\frac{dV_{LM}}{dr}\right)=\frac{L(L+1)}{r^2}V_{LM},$$

with solutions $r^L$ and $r^{-L-1}$. Regularity keeps the first, $V_{LM}=a_{LM}r^L$. Then

$$\int V\,\Delta_LY_{LM}\,d^3r=a_{LM}\int_0^{r_{in}}r^{L+2}\Delta_L\,dr=0 .$$

The form of $V$ outside $r_{in}$ is irrelevant, because $\Delta_L$ vanishes there.

**General potentials.** Let $V$ be twice continuously differentiable for $r\le r_{in}$, and let $\delta V=\delta v_LY_{LM}$, so that $\nabla^2\delta V=-4\pi\kappa\,\Delta_LY_{LM}$. Green's second identity on the ball has no surface term, since $\delta V$ and its radial derivative vanish at $r_{in}$. Hence

$$\int V\,\Delta_LY_{LM}\,d^3r=-\frac1{4\pi\kappa}\int_{r<r_{in}}(\nabla^2V)\,\delta V\,d^3r. \tag{6}$$

The error is driven by the Laplacian of $V$ inside the ball:

- *Electrostatic part.* Here $-\nabla^2V/4\pi\kappa=\sigma$, the source density, and the error is $\int_{r<r_{in}}\sigma\,\delta V\,d^3r$. What counts is where the source lies, not which atom it belongs to. Smooth density and tails from neighbours contribute through their $LM$ component inside the ball. The spherical source of the atom's own local ionic potential has an $L=0$ component only, so it contributes for $L=0$ only. Charge outside the ball contributes nothing.
- *Exchange-correlation part.* $V_{xc}$ need not be harmonic, so (1) does not remove its error. For a local or semilocal functional the energy density changes only where $\rho$ changes, that is, inside the ball.

**Unscreened coefficients.** Suppose the nonlocal coefficients are fixed at a reference atom, $D_{ij}=D^{ref}_{ij}+\int(V-V^{ref})Q_{ij}\,d^3r$. Then $V-V^{ref}$ replaces $V$ in (6). A spherical $V^{ref}$ has an $L=0$ component only and cancels nothing for $L>0$.

**Self-energy.** The Hartree energy is quadratic in the density, so the interaction of an augmentation charge with itself also changes. Define

$$F^L=\kappa\int_0^\infty\!\!\int_0^\infty r^2Q^L(r)\,r'^2Q^L(r')\frac{r_<^L}{r_>^{L+1}}\,dr\,dr' .$$

The regions $r'<r$ and $r'>r$ contribute equally. With $M(r)=\int_0^rs^{L+2}Q^L\,ds$,

$$F^L=2\kappa\int_0^{r_c}r^{1-L}Q^L(r)M(r)\,dr. \tag{7}$$

Let $\tilde M$ be the same integral for $\tilde Q^L$. By (1), $\tilde M=M$ for $r\ge r_{in}$, so

$$\tilde F^L-F^L=2\kappa\int_0^{r_{in}}r^{1-L}\left(\tilde Q^L\tilde M-Q^LM\right)dr. \tag{8}$$

This change too arises entirely inside the ball.

## 6. Weight above the density cutoff

From the plane-wave expansion,

$$\int e^{-i\mathbf G\cdot\mathbf r}Q^LY_{LM}\,d^3r=4\pi(-i)^LY_{LM}(\hat{\mathbf G})\,\hat Q_L(G),\qquad \hat Q_L(G)=\int_0^{r_c}r^2j_L(Gr)Q^L\,dr .$$

As $G\to0$, $j_L(Gr)\to(Gr)^L/(2L+1)!!$. The coefficient of $G^L$ in $\hat Q_L$ is thus the moment divided by $(2L+1)!!$, and pseudisation conserves it.

Parseval's relation for square-integrable $Q^L$ is $\frac2\pi\int_0^\infty G^2\hat Q_L^2\,dG=\int_0^{r_c}r^2(Q^L)^2\,dr$. The fraction of the square norm above a cutoff $G_c$ is therefore

$$w=1-\frac{2}{\pi}\,\frac{\int_0^{G_c}G^2\hat Q_L(G)^2\,dG}{\int_0^{r_c}r^2(Q^L)^2\,dr}. \tag{9}$$

For a density cutoff $E_c=\hbar^2G_c^2/2m_e$ and $1\ \mathrm{Ry}=\hbar^2/2m_ea_0^2$, $G_ca_0=\sqrt{E_c/\mathrm{Ry}}$.

## 7. Illustration: a model Cu 3d–3d function, $L=4$

**Model.** Take the all-electron 3d function as a single normalised exponential,

$$R(r)=N r^2e^{-\zeta r},\qquad N^2=\frac{(2\zeta)^7}{6!},$$

with assumed $\zeta a_0=$ 5. The assumed radii are $r_c=$ 2.0 $a_0$ and $r_{in}=$ 1.2 $a_0$.

The smooth partner inside $r_c$ is $r^2$ times the quadratic in $r^2$ that matches value, slope and curvature at $r_c$. With $\eta=\zeta r_c$ and $y=1-r^2/r_c^2$,

$$\tilde R(r)=N r^2e^{-\eta}\left[1+\frac{\eta}{2}\,y+\frac{\eta(\eta+1)}{8}\,y^2\right].$$

No norm condition is imposed on $\tilde R$, because $q_{ij}$ carries the missing charge. The radial function to be pseudised is $Q^4=R^2-\tilde R^2$.

**Polynomial.** Equations (2)–(4) give, in units of $a_0^{-3}$:

- $g_0=$ 0.171
- $g_1=$ −1.05
- $g_2=$ 6.89
- $C=$ 36.5

**Cutoff.** $E_c=$ 300 Ry gives $G_c=$ 17.3 $a_0^{-1}$.

**Energy scale.** Put one electron in the $m=0$ channel, $\rho_{ij}=1$. The coefficient of $Y_{40}$ in $Y_{20}^2$ is $3/(7\sqrt\pi)$. The $L=4$ self-energy of the augmentation charge is then

$$E_4=\frac12\cdot\frac{4\pi}{9}\cdot\frac{9}{49\pi}\,F^4=\frac{2}{49}F^4 .$$

| Quantity | Original $Q^4$ | Pseudised $\tilde Q^4$ |
|---|---|---|
| Moment $\int r^6Q^4dr$ ($a_0^4$) | 0.457 | 0.457 |
| Square norm above $E_c$, $w$ (percent) | 1.68 | 0.0216 |
| $F^4$ (eV) | 12.0 | 3.83 |
| $E_4$ (eV) | 0.491 | 0.156 |

**Reading the table.** The moment is conserved, so the $L=4$ potential beyond $r_{in}$ is the same for both functions. The fraction of the square norm above the cutoff falls by more than a factor of ten. The self-energy, whose source lies partly inside the ball, is not protected: in this model it falls to less than half, and $E_4$ shifts by −0.335 eV.